# Excess Noise Factor of an Electron-Multiplying CCD Register: test program

```python
"""Excess noise of an electron-multiplying CCD register.

Result under test, for Poisson input:
    F2 = Var(output)/(G^2 * mean input) = 1 + (1-p)/(1+p) * (1 - 1/G)
p : probability that an electron gains one extra electron in a stage
N : number of identical stages;  m = 1+p;  G = m^N is the total mean gain
X : output charge (electrons) caused by one input electron
F2 stays below 2 and nears 2 only if G >> 1 and p << 1 together.
Distributions are built from generating functions and their moments are
compared with the closed formulas.
"""
import numpy as np
from scipy.optimize import brentq, minimize_scalar


def excess(p, gain):
    return 1 + (1 - p) / (1 + p) * (1 - 1 / gain)


def stage_probability(gain, stages):
    return np.expm1(np.log(gain) / stages)


def moments(probabilities):
    """Mean and variance of X by conditioning stage after stage."""
    mean, var = 1.0, 0.0
    for p in probabilities:
        var = (1 + p)**2 * var + p * (1 - p) * mean
        mean *= 1 + p
    return mean, var


def excess_recursive(probabilities):
    mean, var = moments(probabilities)
    return 1 + var / mean**2


def polynomial_pmf(probabilities):
    """Exact distribution of X; the first stage is composed last."""
    pmf = np.array([0.0, 1.0])
    for p in reversed(probabilities):
        new = p * np.convolve(pmf, pmf)
        new[:len(pmf)] += (1 - p) * pmf
        pmf = new
    return pmf


def pmf_moments(pmf):
    x = np.arange(len(pmf))
    mean = np.sum(x * pmf)
    return mean, np.sum((x - mean)**2 * pmf)


def close(a, b, rel):
    return abs(a - b) <= rel * abs(b)


# Short registers: complete distributions, equal and unequal stages
for p in (0.05, 0.3, 0.8):
    for stages in (1, 4, 9):
        mean, var = pmf_moments(polynomial_pmf([p] * stages))
        assert close(mean, (1 + p)**stages, 1e-10)
        assert close(1 + var / mean**2, excess(p, mean), 1e-10)
unequal = [0.5, 0.1, 0.35, 0.02, 0.7, 0.2]
mean, var = pmf_moments(polynomial_pmf(unequal))
assert close(mean, moments(unequal)[0], 1e-10)
assert close(var, moments(unequal)[1], 1e-10)

# Example: rough typical values of a cooled silicon device
N, G = 600, 1000.0
signal = 25.0            # mean input, electrons per pixel
read_noise = 50.0        # electrons rms at the output amplifier
p = stage_probability(G, N)
F2 = excess(p, G)

# Full-length register: generating function on the unit circle
size = 2**17
circle = np.exp(-2j * np.pi * np.arange(size) / size)
K = 200
f = circle.copy()
for stage in range(1, N + 1):
    f = f * (1 + p * (f - 1))
    if stage == K:
        f_early = f.copy()
pmf_single = np.fft.ifft(f).real
mean_x, var_x = pmf_moments(pmf_single)
assert close(mean_x, G, 1e-6)
assert close(1 + var_x / mean_x**2, F2, 1e-6)

# Poisson input
mean_out, var_out = pmf_moments(np.fft.ifft(np.exp(signal * (f - 1))).real)
F2_distribution = var_out / (mean_out**2 / signal)
assert close(mean_out, signal * G, 1e-6)
assert close(F2_distribution, F2, 1e-5)

# Binomial input of 4 trials with probability 1/2: Fano factor 1/2
mean_b, var_b = pmf_moments(np.fft.ifft((0.5 + 0.5 * f)**4).real)
assert close(mean_b, 2 * G, 1e-6)
binomial_ratio = var_b / (G**2 * 1.0)
assert close(binomial_ratio, 1 + (F2 - 1) / 0.5, 1e-5)

# Share of the single-electron variance fixed by the first K stages
mean_k, var_k = pmf_moments(np.fft.ifft(f_early).real)
early_share = (var_k / mean_k**2) / (var_x / mean_x**2)
assert close(early_share, (1 - (1 + p)**(-K)) / (1 - 1 / G), 1e-5)

# Nearly exponential output of one electron
tail = np.sum(pmf_single[int(G) + 1:])
assert abs(tail - np.exp(-1)) < 0.01

# Limit of many stages at fixed gain, with its leading deficit
many = 100000
F2_many = excess_recursive([stage_probability(G, many)] * many)
deficit = 2 - 1 / G - F2_many
assert close(deficit, 2 * np.log(G) / many * (1 - 1 / G), 1e-3)

# Few stages at the same gain: high gain without doubling
p_few = stage_probability(G, 10)
mean_few, var_few = pmf_moments(polynomial_pmf([p_few] * 10))
F2_few = 1 + var_few / mean_few**2
assert close(F2_few, excess(p_few, G), 1e-9) and F2_few < 1.01

# Largest F2 at fixed N: numerical search against the derived condition
search = minimize_scalar(
    lambda u: -excess_recursive([stage_probability(np.exp(u), N)] * N),
    bounds=(np.log(2), np.log(1e5)), method="bounded",
    options={"xatol": 1e-7})
p_peak = brentq(lambda q: (1 + q)**N - 1 - N * (1 - q) / 2, 1e-6, 0.5)
G_peak = (1 + p_peak)**N
assert close(np.exp(search.x), G_peak, 1e-3)
assert -search.fun < 2

# Signal-to-noise ratios
snr_ideal = np.sqrt(signal)
snr_gain = signal / np.sqrt(signal * F2 + (read_noise / G)**2)
snr_no_gain = signal / np.sqrt(signal + read_noise**2)

# Neglected effects, as additions to F2 (input variance / mean signal)
add_read = (read_noise / G)**2 / signal
spurious_before = 0.01   # dark and clock-induced electrons per pixel
add_before = spurious_before * F2 / signal
spurious_stage = 1e-4    # clock-induced electrons per stage and pixel
second_moments = []
mean, var = 1.0, 0.0
mean_s, var_s = signal, signal
for _ in range(N):
    second_moments.append(var + mean**2)
    var = (1 + p)**2 * var + p * (1 - p) * mean
    mean *= 1 + p
    var_s = (1 + p)**2 * var_s + p * (1 - p) * mean_s + spurious_stage
    mean_s = (1 + p) * mean_s + spurious_stage
add_inside = spurious_stage * sum(second_moments) / (G**2 * signal)
assert close(var_s / (G**2 * signal) - F2, add_inside, 1e-6)

wander = 0.01            # relative rms gain change from frame to frame
add_wander = wander**2 * (signal + F2)
mixture = 0.0
for gain in (G * (1 - wander), G * (1 + wander)):
    F2_gain = excess_recursive([stage_probability(gain, N)] * N)
    mixture += 0.5 * gain**2 * (signal * F2_gain + signal**2)
mixture = (mixture - (signal * G)**2) / (G**2 * signal)
assert close(mixture - F2, add_wander, 0.01)
p_wander = wander * (1 + p) / N

shape = np.linspace(1.1, 0.9, N)
scale = brentq(lambda a: np.sum(np.log1p(a * shape)) - np.log(G), 1e-4, 0.1)
add_ramp = excess_recursive(scale * shape) - F2

# Each ionisation followed by another with the same probability q
q = 1 - 1 / (1 + p)
h = circle.copy()
for _ in range(N):
    h = (1 - q) * h / (1 - q * h)
mean_h, var_h = pmf_moments(np.fft.ifft(h).real)
F2_repeat = 1 + var_h / mean_h**2
assert close(mean_h, G, 1e-6)
assert close(F2_repeat, 2 - 1 / G, 1e-6)

transfer_loss = 1e-5     # fraction of charge left behind per stage
late = N * transfer_loss
full_well = 5e5          # electrons, rough register capacity
high_packet = G * (signal + 5 * np.sqrt(signal * F2))
assert high_packet < full_well

print(f"stages N: {N}")
print(f"total mean gain G: {G:.0f}")
print(f"mean signal: {signal:.0f} electrons per pixel")
print(f"read noise at output: {read_noise:.0f} electrons rms")
print(f"probability per stage p: {100 * p:.4f} %")
print(f"F2 from formula: {F2:.5f}")
print(f"F2 from full output distribution: {F2_distribution:.5f}")
print(f"noise amplitude factor F: {np.sqrt(F2):.4f}")
print(f"mean output: {mean_out:.0f} electrons")
print(f"output standard deviation: {np.sqrt(var_out):.0f} electrons")
print(f"one electron in, output std/mean: {np.sqrt(var_x) / mean_x:.4f}")
print(f"one electron in, P(output > G): {tail:.4f}")
print(f"exponential law value exp(-1): {np.exp(-1):.4f}")
print(f"mean gain after first {K} stages: {mean_k:.3f}")
print(f"variance share fixed by them: {100 * early_share:.2f} %")
print(f"variance ratio, binomial input (Fano 1/2): {binomial_ratio:.4f}")
for gain in (2, 10, 100, 1000, 10000):
    pg = stage_probability(gain, N)
    print(f"N={N}, G={gain}: p={100 * pg:.4f} %, F2={excess(pg, gain):.5f}")
print(f"gain at largest F2 for N={N}: {G_peak:.1f}")
print(f"p at largest F2: {100 * p_peak:.4f} %")
print(f"largest F2 for N={N}: {excess(p_peak, G_peak):.5f}")
print(f"N=10, G=1000: p={100 * p_few:.3f} %, F2={F2_few:.5f}")
print(f"N={many}, G=1000: F2={F2_many:.6f}")
print(f"limit 2-1/G at G=1000: {2 - 1 / G:.6f}")
print(f"SNR, shot noise only: {snr_ideal:.3f}")
print(f"SNR, with gain and read noise: {snr_gain:.3f}")
print(f"SNR, same amplifier without gain: {snr_no_gain:.3f}")
print(f"read noise referred to input: {read_noise / G:.3f} electrons rms")
print(f"change of F2, read noise: {add_read:+.5f}")
print(f"spurious charge before register: {spurious_before} electrons/pixel")
print(f"change of F2, charge before register: {add_before:+.5f}")
print(f"spurious charge in register: {spurious_stage:.0e} electrons/stage")
print(f"change of F2, charge in register: {add_inside:+.5f}")
print(f"gain wander: {100 * wander:.1f} % rms")
print(f"change of p that causes it: {100 * p_wander / p:.3f} % of p")
print(f"change of F2, gain wander: {add_wander:+.5f}")
print(f"change of F2, p ramp from +10 % to -10 %: {add_ramp:+.6f}")
print(f"F2 with repeated ionisation in a stage: {F2_repeat:.5f}")
print(f"change of F2, repeated ionisation: {F2_repeat - F2:+.5f}")
print(f"charge left behind per stage: {transfer_loss:.0e} of packet")
print(f"charge deferred over the register: {100 * late:.2f} %")
print(f"variance drop if it mixes two pixels: "
      f"{100 * (2 * late - 2 * late**2):.2f} %")
print(f"packet at mean + 5 std: {high_packet:.0f} electrons")
print(f"rough register full well: {full_well:.0f} electrons")
print("no test failed")
```

Printed output:

```
stages N: 600
total mean gain G: 1000
mean signal: 25 electrons per pixel
read noise at output: 50 electrons rms
probability per stage p: 1.1579 %
F2 from formula: 1.97613
F2 from full output distribution: 1.97613
noise amplitude factor F: 1.4057
mean output: 25000 electrons
output standard deviation: 7029 electrons
one electron in, output std/mean: 0.9880
one electron in, P(output > G): 0.3695
exponential law value exp(-1): 0.3679
mean gain after first 200 stages: 10.000
variance share fixed by them: 90.09 %
variance ratio, binomial input (Fano 1/2): 2.9523
N=600, G=2: p=0.1156 %, F2=1.49885
N=600, G=10: p=0.3845 %, F2=1.89311
N=600, G=100: p=0.7705 %, F2=1.97486
N=600, G=1000: p=1.1579 %, F2=1.97613
N=600, G=10000: p=1.5469 %, F2=1.96944
gain at largest F2 for N=600: 298.1
p at largest F2: 0.9541 %
largest F2 for N=600: 1.97781
N=10, G=1000: p=99.526 %, F2=1.00237
N=100000, G=1000: F2=1.998862
limit 2-1/G at G=1000: 1.999000
SNR, shot noise only: 5.000
SNR, with gain and read noise: 3.557
SNR, same amplifier without gain: 0.498
read noise referred to input: 0.050 electrons rms
change of F2, read noise: +0.00010
spurious charge before register: 0.01 electrons/pixel
change of F2, charge before register: +0.00079
spurious charge in register: 1e-04 electrons/stage
change of F2, charge in register: +0.00034
gain wander: 1.0 % rms
change of p that causes it: 0.146 % of p
change of F2, gain wander: +0.00270
change of F2, p ramp from +10 % to -10 %: -0.001657
F2 with repeated ionisation in a stage: 1.99900
change of F2, repeated ionisation: +0.02287
charge left behind per stage: 1e-05 of packet
charge deferred over the register: 0.60 %
variance drop if it mixes two pixels: 1.19 %
packet at mean + 5 std: 60144 electrons
rough register full well: 500000 electrons
no test failed
```
